# Why Gamma9 to Gamma7 Transitions Vanish for E Parallel to c: a numerical check

```python
"""
Result under test: in wurtzite (point group C6v) the zone-center matrix element
of the velocity v_z along the c axis between a Gamma9 valence state and a
Gamma7 conduction state is zero, while that of v_x is allowed.
Symbols: Gamma7, Gamma9, Gamma8 have angular momentum +-1/2, +-3/2, +-5/2
about c; z belongs to Gamma1 and (x,y) to Gamma5.
Energies are in eV, lengths in nm and wavevectors in 1/nm inside the program.
Strength means 2 m |v|^2, averaged over the initial Kramers pair and summed
over the final pair; the eight-band part gives it in units of the Kane energy.
The plane-wave crystal is a symmetry test with a smooth model potential and an
enlarged spin-orbit coefficient, not a ZnO band model. Its allowed strengths
are not converged in the number of plane waves and only show that the
transitions are allowed.
"""
import numpy as np
from scipy import constants as const

kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
id2 = np.eye(2)

# ---------- double group generated from space and spin matrices ----------
def rotation_z(angle):
    c, s = np.cos(angle), np.sin(angle)
    space = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])
    spin = np.diag(np.exp([-0.5j * angle, 0.5j * angle]))
    return space, spin

def element_key(element):
    values = np.concatenate([element[0].ravel(), element[1].real.ravel(),
                             element[1].imag.ravel()])
    return tuple(int(n) for n in np.rint(values * 10000))

sixfold = rotation_z(np.pi / 3)
mirror = (np.diag([-1.0, 1.0, 1.0]), -1j * sigma[0])
identity = (np.eye(3), np.eye(2, dtype=complex))
group = {element_key(identity): identity}
pending = [identity]
while pending:
    old = pending.pop()
    for gen in (sixfold, mirror):
        new = (gen[0] @ old[0], gen[1] @ old[1])
        if element_key(new) not in group:
            group[element_key(new)] = new
            pending.append(new)
            assert len(group) <= 24
elements = list(group.values())
assert len(elements) == 24

# Gamma9 basis: (x+iy) with spin up, (x-iy) with spin down
basis9 = np.zeros((4, 2), dtype=complex)
basis9[[0, 2], 0] = np.array([1, 1j]) / np.sqrt(2)
basis9[[1, 3], 1] = np.array([1, -1j]) / np.sqrt(2)

def gamma9_matrix(element):
    full = np.kron(element[0][:2, :2], element[1])
    block = basis9.conj().T @ full @ basis9
    assert np.allclose(full @ basis9, basis9 @ block)
    return block

chi1 = np.array([g[0][2, 2] for g in elements])
chi5 = np.array([np.trace(g[0][:2, :2]) for g in elements])
chi2 = np.array([np.linalg.det(g[0]) for g in elements])
chi6 = chi5**2 - chi1 - chi2
chi7 = np.array([np.trace(g[1]) for g in elements])
chi9 = np.array([np.trace(gamma9_matrix(g)) for g in elements])

def multiplicity(target, product):
    value = np.mean(np.conj(target) * product)
    assert abs(value - round(value.real)) < 1e-10
    return int(round(value.real))

for chi in (chi1, chi2, chi5, chi6, chi7, chi9):
    assert multiplicity(chi, chi) == 1
n_par9 = multiplicity(chi7, chi1 * chi9)
n_perp9 = multiplicity(chi7, chi5 * chi9)
n_par7 = multiplicity(chi7, chi1 * chi7)
n_perp7 = multiplicity(chi7, chi5 * chi7)
assert (n_par9, n_perp9, n_par7, n_perp7) == (0, 1, 1, 1)
assert multiplicity(chi9, chi1 * chi9) == 1
assert multiplicity(chi7, chi5 * chi7) == multiplicity(chi9, chi5 * chi7) == 1
assert multiplicity(chi9, chi1 * chi7) == 0
exciton = [multiplicity(chi, chi7 * chi9) for chi in (chi1, chi5, chi6)]
assert exciton == [0, 1, 1]
threefold = rotation_z(2 * np.pi / 3)
phase9 = np.diag(gamma9_matrix(threefold))
phase7 = np.diag(threefold[1])
factor = np.abs(1 - np.conj(phase7)[:, None] * phase9[None, :])
assert factor.min() > 1
print("Double-group elements:", len(elements))
print("C3 eigenvalues of Gamma9:", " ".join(f"{z:.3f}" for z in phase9))
print("C3 eigenvalues of Gamma7:", " ".join(f"{z:.3f}" for z in phase7))
print(f"Smallest |1-conj(lambda_c)*lambda_v|: {factor.min():.4f}")
print(f"Gamma9 to Gamma7 couplings: E||c {n_par9}, E_perp_c {n_perp9}")
print(f"Gamma7 to Gamma7 couplings: E||c {n_par7}, E_perp_c {n_perp7}")
print("Gamma7 x Gamma9 exciton: Gamma1, Gamma5, Gamma6 counts:", *exciton)

# ---------- plane-wave wurtzite crystal with spin-orbit coupling ----------
a_lat, c_lat, u_lat = 0.325, 0.520, 0.38
spin_orbit = 1e-4
cutoff = 60.0
pair_count = 12
base_lattice = np.array([[a_lat, 0, 0],
                         [-a_lat / 2, np.sqrt(3) * a_lat / 2, 0],
                         [0, 0, c_lat]])
base_reciprocal = 2 * np.pi * np.linalg.inv(base_lattice).T
miller = np.array([[h, k, l] for h in range(-5, 6) for k in range(-5, 6)
                   for l in range(-6, 7)
                   if np.linalg.norm(np.array([h, k, l]) @ base_reciprocal)
                   < cutoff])
sites = [(np.array([1/3, 2/3, 0]), -4.0), (np.array([2/3, 1/3, 0.5]), -4.0),
         (np.array([1/3, 2/3, u_lat]), -8.0),
         (np.array([2/3, 1/3, 0.5 + u_lat]), -8.0)]

def make_crystal(strain):
    lattice = base_lattice @ np.diag(1 + np.array(strain))
    reciprocal = 2 * np.pi * np.linalg.inv(lattice).T
    difference = miller[:, None, :] - miller[None, :, :]
    length2 = np.sum((difference @ reciprocal)**2, axis=2)
    potential = sum(depth * np.exp(-length2 * 0.06**2 / 4)
                    * np.exp(-2j * np.pi * (difference @ position))
                    for position, depth in sites)
    return miller @ reciprocal, potential, lattice

def crystal_hamiltonian(k, crystal):
    waves = crystal[0] + np.array(k)
    potential = crystal[1]
    cross = np.cross(waves[:, None, :], waves[None, :, :])
    h = np.kron(potential + np.diag(kinetic * np.sum(waves**2, axis=1)), id2)
    for i in range(3):
        h = h + 1j * spin_orbit * np.kron(potential * cross[:, :, i], sigma[i])
    return h

def gradient(function, k, axis):
    # central difference is exact because H is quadratic in k
    step = np.eye(3)[axis]
    return (function(np.array(k) + step) - function(np.array(k) - step)) / 2

def screw_matrix(crystal):
    waves, _, lattice = crystal
    rotated = np.rint((waves @ sixfold[0].T) @ lattice.T
                      / (2 * np.pi)).astype(int)
    index = {tuple(m): i for i, m in enumerate(miller)}
    matrix = np.zeros((len(miller), len(miller)), dtype=complex)
    for old, target in enumerate(rotated):
        matrix[index[tuple(target)], old] = np.exp(-1j * np.pi * target[2])
    return np.kron(matrix, sixfold[1])

def crystal_levels(k, crystal):
    h = crystal_hamiltonian(k, crystal)
    assert np.allclose(h, h.conj().T, atol=1e-10)
    energy, vectors = np.linalg.eigh(h)
    return energy[:2 * pair_count], vectors[:, :2 * pair_count]

def classify(k, crystal, vectors):
    screw = screw_matrix(crystal)
    h = crystal_hamiltonian(k, crystal)
    assert np.max(abs(screw @ h - h @ screw)) < 1e-9
    vz = gradient(lambda q: crystal_hamiltonian(q, crystal), k, 2)
    assert np.max(abs(screw @ vz - vz @ screw)) < 1e-9
    labels = []
    for n in range(pair_count):
        pair = vectors[:, 2*n:2*n+2]
        block = pair.conj().T @ screw @ pair
        assert np.allclose(block.conj().T @ block, id2, atol=1e-6)
        scaled = np.trace(block) / np.sqrt(3)
        whole = int(round(scaled.real))
        assert abs(scaled - whole) < 1e-6
        labels.append({1: 7, 0: 9, -1: 8}[whole])
    return np.array(labels)

def pair_strengths(k, crystal, vectors, axis):
    velocity = gradient(lambda q: crystal_hamiltonian(q, crystal), k, axis)
    elements_v = abs(vectors.conj().T @ velocity @ vectors)**2
    blocks = elements_v.reshape(pair_count, 2, pair_count, 2)
    return blocks.sum(axis=(1, 3)) / (2 * kinetic)

center = [0, 0, 0]
crystal = make_crystal([0, 0, 0])
levels, states = crystal_levels(center, crystal)
labels = classify(center, crystal, states)
is7, is9 = np.where(labels == 7)[0], np.where(labels == 9)[0]
assert len(is7) > 1 and len(is9) > 0
strength_z = pair_strengths(center, crystal, states, 2)
strength_x = pair_strengths(center, crystal, states, 0)
forbidden = strength_z[np.ix_(is9, is7)].max()
allowed_x = strength_x[np.ix_(is9, is7)].max()
between7 = strength_z[np.ix_(is7, is7)].copy()
np.fill_diagonal(between7, 0)
assert forbidden < 1e-16 and allowed_x > 0.01 and between7.max() > 0.01

# the rule survives k along c and equal biaxial strain
kz_point = [0, 0, 2.0]
_, states_kz = crystal_levels(kz_point, crystal)
labels_kz = classify(kz_point, crystal, states_kz)
z_kz = pair_strengths(kz_point, crystal, states_kz, 2)
leak_kz = z_kz[np.ix_(labels_kz == 9, labels_kz == 7)].max()
assert leak_kz < 1e-16
biaxial = make_crystal([0.01, 0.01, -0.01])
_, states_bi = crystal_levels(center, biaxial)
labels_bi = classify(center, biaxial, states_bi)
z_bi = pair_strengths(center, biaxial, states_bi, 2)
leak_bi = z_bi[np.ix_(labels_bi == 9, labels_bi == 7)].max()
assert leak_bi < 1e-16

# the rule fails for k across c and for unequal in-plane strain
def total_leak(k, solid):
    _, vectors = crystal_levels(k, solid)
    return pair_strengths(k, solid, vectors, 2)[np.ix_(is9, is7)].sum()

leak_kx = [total_leak([q, 0, 0], crystal) for q in (1e-4, 2e-4)]
assert abs(leak_kx[1] / leak_kx[0] - 4) < 0.12
leak_uniaxial = total_leak(center, make_crystal([1e-3, 0, 0]))
assert leak_uniaxial > 1e-10
true_so = (const.hbar / (2 * const.m_e * const.c))**2 * 1e18
print(f"Test crystal: a {a_lat} nm, c {c_lat} nm, {len(miller)} plane waves")
print(f"Spin-orbit coefficient enlarged by factor: {spin_orbit/true_so:.0f}")
print("Test-crystal pairs Gamma7, Gamma8, Gamma9:",
      *[int(np.sum(labels == n)) for n in (7, 8, 9)])
print(f"Largest Gamma9-Gamma7 strength, E||c: {forbidden:.1e} eV")
print(f"Largest Gamma9-Gamma7 strength, E_perp_c: {allowed_x:.3f} eV")
print(f"Largest Gamma7-Gamma7 strength, E||c: {between7.max():.3f} eV")
print(f"Forbidden strength at k||c of {kz_point[2]} 1/nm: {leak_kz:.1e} eV")
print(f"Forbidden strength at 1% equal biaxial strain: {leak_bi:.1e} eV")
print(f"Leakage ratio on doubling in-plane k: {leak_kx[1]/leak_kx[0]:.3f}")
print(f"Summed leakage at 0.1% strain along x: {leak_uniaxial:.2e} eV")

# ---------- rough ZnO numbers in an eight-band model ----------
gap, crystal_field, so_size = 3.4, 0.040, 0.010
electron_mass, hole_mass = 0.24, 0.60
kane_energy = gap * (1 / electron_mass - 1)
kane_p = np.sqrt(kane_energy * kinetic)
orbital = np.zeros((3, 3, 3), dtype=complex)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    orbital[i, j, k], orbital[i, k, j] = -1j, 1j

def eight_band(k, so, linear=0.0, shear=0.0):
    k = np.array(k, dtype=float)
    space = np.eye(4, dtype=complex) * kinetic * (k @ k)
    space[0, 0] += gap + crystal_field
    space[0, 1:] += 1j * kane_p * k
    space[1:, 0] -= 1j * kane_p * k
    space[1:, 1:] += crystal_field * orbital[2] @ orbital[2]
    space[1:, 1:] += linear * (k[0] * orbital[1] - k[1] * orbital[0])
    space[1, 3] += shear
    space[3, 1] += shear
    h = np.kron(space, id2)
    h[2:, 2:] += so / 3 * sum(np.kron(orbital[i], sigma[i]) for i in range(3))
    return h

def optical(k, so, linear=0.0, shear=0.0, field=None):
    energy, vectors = np.linalg.eigh(eight_band(k, so, linear, shear))
    grads = [gradient(lambda q: eight_band(q, so, linear, shear), k, i)
             for i in range(3)]
    if field is not None:
        grads = [sum(field[i] * grads[i] for i in range(3))]
    rows = []
    for n in range(3):
        pair = vectors[:, 2*n:2*n+2]
        weight9 = np.sum(abs(basis9.conj().T @ pair[2:6])**2) / 2
        lines = [np.sum(abs(vectors[:, 6:].conj().T @ g @ pair)**2)
                 / (2 * kinetic * kane_energy) for g in grads]
        rows.append((energy[2*n], weight9, np.array(lines)))
    return rows

print(f"Rough ZnO inputs: gap {gap} eV, crystal field "
      f"{crystal_field*1e3:.0f} meV, |spin-orbit| {so_size*1e3:.0f} meV")
print(f"Rough masses: electron {electron_mass}, hole {hole_mass} free masses")
print(f"Kane energy from gap and electron mass: {kane_energy:.2f} eV")
splittings = []
for so in (so_size, -so_size):
    d = so / 3
    root = np.sqrt(((crystal_field - d) / 2)**2 + 2 * d**2)
    predicted = [(crystal_field + d, 0.0, "Gamma9")]
    for sign in (1, -1):
        level = (crystal_field - d) / 2 + sign * root
        predicted.append((level, 2*d**2 / (2*d**2 + level**2), "Gamma7"))
    predicted.sort()
    print(f"Spin-orbit {so*1e3:+.0f} meV: level; strengths E||c, E_perp_c")
    rows = optical(center, so)
    for (energy, weight9, lines), (level, wz, name) in zip(rows, predicted):
        assert abs(energy - level) < 1e-10
        assert abs(lines[2] - wz) < 1e-10
        assert np.allclose(lines[:2], (1 - wz) / 2, atol=1e-10)
        assert abs(weight9 - (name == "Gamma9")) < 1e-10
        print(f"  {name} {energy*1e3:7.2f} meV; {lines[2]:.5f}, {lines[0]:.5f}")
    splittings.append(rows[2][0] - rows[1][0])
    print(f"  Splitting of upper two levels: {splittings[-1]*1e3:.2f} meV")

small_k = 0.01
conduction = [np.linalg.eigvalsh(eight_band([q, 0, 0], so_size))[-1]
              for q in (0, small_k)]
mass_check = kinetic * small_k**2 / (conduction[1] - conduction[0])
assert abs(mass_check / electron_mass - 1) < 0.03
print(f"Electron mass recovered from eight bands: {mass_check:.4f} free masses")

# ---------- size of effects left out of the zone-center rule ----------
def gamma9_like(k, linear=0.0, shear=0.0):
    row = max(optical(k, so_size, linear, shear), key=lambda item: item[1])
    return row[1], row[2][2] / np.mean(row[2][:2])

diagonal = np.array([1, 0, 1]) / np.sqrt(2)
trial_linear = 0.010
powers = []
for linear, expected in ((0.0, 4), (trial_linear, 2)):
    leaks = [gamma9_like(q * diagonal, linear)[1] for q in (0.001, 0.002)]
    powers.append(np.log2(leaks[1] / leaks[0]))
    assert abs(powers[-1] - expected) < 0.05
print(f"Leakage power of k without, with linear term: "
      f"{powers[0]:.3f}, {powers[1]:.3f}")
print(f"Trial linear-k coefficient: {trial_linear*1e3:.0f} meV nm")
reduced_mass = electron_mass * hole_mass / (electron_mass + hole_mass)
thermal_leaks = []
for temperature in (10, 300):
    thermal = const.k * temperature / const.e
    k_thermal = np.sqrt(reduced_mass * thermal / kinetic)
    weight, ratio = gamma9_like(k_thermal * diagonal)
    weight_l, ratio_l = gamma9_like(k_thermal * diagonal, trial_linear)
    thermal_leaks.append(ratio)
    print(f"{temperature} K: kT {thermal*1e3:.2f} meV, "
          f"pair k {k_thermal:.4f} 1/nm at 45 deg to c")
    print(f"  No linear term: Gamma9 weight {weight:.3f}, "
          f"par/perp strength {ratio:.2e}")
    print(f"  With linear term: Gamma9 weight {weight_l:.3f}, "
          f"par/perp strength {ratio_l:.2e}")
assert thermal_leaks[0] < thermal_leaks[1]

tilt = np.deg2rad(3)
tilted = max(optical(center, so_size, field=[np.sin(tilt), 0, np.cos(tilt)]),
             key=lambda item: item[1])
tilt_ratio = tilted[2][0] / 0.5
assert abs(tilt_ratio - np.sin(tilt)**2) < 1e-12
potential_shear, strain_shear = 3.0, 0.001
_, shear_ratio = gamma9_like(center, shear=potential_shear * strain_shear)
assert shear_ratio > 1e-5
index = 2.0
photon_q = index * gap * const.e / (const.hbar * const.c) * 1e-9
print(f"Tilt {np.rad2deg(tilt):.0f} deg: apparent par/perp {tilt_ratio:.2e}")
print(f"Shear {strain_shear*100:.1f}%, trial potential {potential_shear:.0f} eV:"
      f" par/perp {shear_ratio:.2e}")
print(f"Photon q at rough index {index}: {photon_q:.4f} 1/nm; "
      f"(q a)^2 {(photon_q*a_lat)**2:.2e}")
print("every check passed")
```

It prints:

```
Double-group elements: 24
C3 eigenvalues of Gamma9: -1.000-0.000j -1.000+0.000j
C3 eigenvalues of Gamma7: 0.500-0.866j 0.500+0.866j
Smallest |1-conj(lambda_c)*lambda_v|: 1.7321
Gamma9 to Gamma7 couplings: E||c 0, E_perp_c 1
Gamma7 to Gamma7 couplings: E||c 1, E_perp_c 1
Gamma7 x Gamma9 exciton: Gamma1, Gamma5, Gamma6 counts: 0 1 1
Test crystal: a 0.325 nm, c 0.52 nm, 159 plane waves
Spin-orbit coefficient enlarged by factor: 2682
Test-crystal pairs Gamma7, Gamma8, Gamma9: 5 5 2
Largest Gamma9-Gamma7 strength, E||c: 1.7e-26 eV
Largest Gamma9-Gamma7 strength, E_perp_c: 32.040 eV
Largest Gamma7-Gamma7 strength, E||c: 41.911 eV
Forbidden strength at k||c of 2.0 1/nm: 7.9e-26 eV
Forbidden strength at 1% equal biaxial strain: 7.7e-27 eV
Leakage ratio on doubling in-plane k: 4.000
Summed leakage at 0.1% strain along x: 8.40e-03 eV
Rough ZnO inputs: gap 3.4 eV, crystal field 40 meV, |spin-orbit| 10 meV
Rough masses: electron 0.24, hole 0.6 free masses
Kane energy from gap and electron mass: 10.77 eV
Spin-orbit +10 meV: level; strengths E||c, E_perp_c
  Gamma7   -0.60 meV; 0.98425, 0.00788
  Gamma7   37.26 meV; 0.01575, 0.49212
  Gamma9   43.33 meV; 0.00000, 0.50000
  Splitting of upper two levels: 6.07 meV
Spin-orbit -10 meV: level; strengths E||c, E_perp_c
  Gamma7   -0.51 meV; 0.98857, 0.00572
  Gamma9   36.67 meV; 0.00000, 0.50000
  Gamma7   43.84 meV; 0.01143, 0.49428
  Splitting of upper two levels: 7.17 meV
Electron mass recovered from eight bands: 0.2400 free masses
Leakage power of k without, with linear term: 4.000, 2.000
Trial linear-k coefficient: 10 meV nm
10 K: kT 0.86 meV, pair k 0.0623 1/nm at 45 deg to c
  No linear term: Gamma9 weight 1.000, par/perp strength 4.21e-05
  With linear term: Gamma9 weight 1.000, par/perp strength 1.57e-04
300 K: kT 25.85 meV, pair k 0.3411 1/nm at 45 deg to c
  No linear term: Gamma9 weight 0.852, par/perp strength 1.15e-02
  With linear term: Gamma9 weight 0.855, par/perp strength 1.24e-02
Tilt 3 deg: apparent par/perp 2.74e-03
Shear 0.1%, trial potential 3 eV: par/perp 5.76e-03
Photon q at rough index 2.0: 0.0345 1/nm; (q a)^2 1.25e-04
every check passed
```
